\section*{Office hours: a donor on the axis of a coated silicon wire}

\textbf{Lecturer.} The wire is an infinite cylinder of radius $R$ with relative permittivity $\varepsilon_i$. The coat has relative permittivity $\varepsilon_o$ and fills all space outside. Both media are linear, local and isotropic, and both permittivities are static. We use SI units, $e>0$ is the elementary charge, and the potential vanishes at infinity. Cylindrical coordinates are $(\rho,z)$, and $\Delta=\varepsilon_i-\varepsilon_o$. The functions $I_n$ and $K_n$ are modified Bessel functions.

\subsection*{Problem 1. The image kernel}

A point charge $e$ sits on the axis at $z=0$. Find the potential inside the wire.

\paragraph{Solution.}

\textbf{Student.} Why not place one image charge, as for a plane interface?

\textbf{Lecturer.} We need a potential that meets the boundary conditions at every $z$ on the cylinder. Translation symmetry along the axis lets us meet them one wavenumber $q$ at a time. The bare Coulomb potential has the expansion
\begin{equation}
\frac{1}{\sqrt{\rho^2+z^2}}=\frac{2}{\pi}\int_0^\infty K_0(q\rho)\cos(qz)\,dq ,\qquad \rho>0 .
\end{equation}
Inside, we may add solutions of Laplace's equation that are regular on the axis, which are $I_0(q\rho)\cos(qz)$. Outside, decay at large $\rho$ selects $K_0(q\rho)\cos(qz)$. Hence
\begin{align}
\phi_{\rm in}&=\frac{e}{4\pi\varepsilon_0\varepsilon_i}\,\frac{2}{\pi}\int_0^\infty\left[K_0(q\rho)+A\,I_0(q\rho)\right]\cos(qz)\,dq,\\
\phi_{\rm out}&=\frac{e}{4\pi\varepsilon_0\varepsilon_i}\,\frac{2}{\pi}\int_0^\infty D\,K_0(q\rho)\cos(qz)\,dq .
\end{align}

\textbf{Student.} That gives two unknown functions, $A$ and $D$. What fixes them?

\textbf{Lecturer.} Two conditions at $\rho=R$: the potential is continuous, and so is the normal displacement, because the interface carries no free charge. Put $x=qR$ and use $I_0'=I_1$, $K_0'=-K_1$. With all Bessel functions taken at $x$,
\begin{align}
K_0+A I_0&=D K_0,\\
\varepsilon_i\left(-K_1+A I_1\right)&=-\varepsilon_o D K_1 .
\end{align}
Insert $D=1+AI_0/K_0$ into the second line and multiply by $K_0$:
\begin{equation}
A\left(\varepsilon_i I_1K_0+\varepsilon_o I_0K_1\right)=(\varepsilon_i-\varepsilon_o)K_0K_1 .
\end{equation}
The kernel is therefore
\begin{equation}
A(x)=\frac{(\varepsilon_i-\varepsilon_o)\,K_0(x)K_1(x)}{\varepsilon_i I_1(x)K_0(x)+\varepsilon_o I_0(x)K_1(x)} .
\end{equation}
On the axis the potential is
\begin{equation}
\phi(0,z)=\frac{e}{4\pi\varepsilon_0\varepsilon_i}\left[\frac{1}{|z|}+\frac{2}{\pi R}\int_0^\infty A(x)\cos\frac{xz}{R}\,dx\right].
\end{equation}

\textbf{Student.} What sign does the image term have?

\textbf{Lecturer.} For $x>0$ all four Bessel functions are positive, so $A$ has the sign of $\Delta$. A coat of lower permittivity than the wire gives $A>0$, and a coat of higher permittivity gives $A<0$.

\subsection*{Problem 2. Two bounds on the kernel}

Bound the number
\begin{equation}
F=\frac{2}{\pi}\int_0^\infty A(x)\,dx ,
\end{equation}
which sets the image potential at the charge itself.

\paragraph{Solution.}

\textbf{Student.} The integrand is a ratio of Bessel products. How can we bound it without numerical work?

\textbf{Lecturer.} Use the Wronskian $x(I_0K_1+I_1K_0)=1$. Multiply the numerator and denominator of $A$ by $x$:
\begin{equation}
A=\frac{\Delta\,xK_0K_1}{N(x)},\qquad N=\varepsilon_i\,(xI_1K_0)+\varepsilon_o\,(xI_0K_1).
\end{equation}
The two weights in brackets are positive and add up to one. So $N$ is a weighted mean of the two permittivities and lies between them.

\textbf{Student.} Does the order of the bounds flip when $\Delta$ is negative?

\textbf{Lecturer.} Check both signs. For $\Delta>0$ we have $\varepsilon_o<N<\varepsilon_i$. For $\Delta<0$ we have $\varepsilon_i<N<\varepsilon_o$, and division of a negative number by a smaller denominator gives a more negative result. In both cases
\begin{equation}
\frac{\Delta}{\varepsilon_i}\,xK_0K_1<A<\frac{\Delta}{\varepsilon_o}\,xK_0K_1 .
\end{equation}
What remains is one integral. Since $K_0K_1=-\tfrac12(K_0^2)'$ and $xK_0^2$ vanishes at both ends,
\begin{equation}
\int_0^\infty xK_0K_1\,dx=\frac12\int_0^\infty K_0^2\,dx .
\end{equation}
The Coulomb expansion of Problem 1 at $\rho=1$ gives the cosine transform
\begin{equation}
\int_0^\infty K_0(x)\cos(sx)\,dx=\frac{\pi}{2\sqrt{1+s^2}} .
\end{equation}
Parseval's theorem then yields
\begin{equation}
\int_0^\infty K_0^2\,dx=\frac{2}{\pi}\int_0^\infty\frac{\pi^2}{4(1+s^2)}\,ds=\frac{\pi^2}{4}.
\end{equation}
The integral of $xK_0K_1$ is $\pi^2/8$, and the bounds become
\begin{equation}
\frac{\pi}{4}\,\frac{\varepsilon_i-\varepsilon_o}{\varepsilon_i}<F<\frac{\pi}{4}\,\frac{\varepsilon_i-\varepsilon_o}{\varepsilon_o},\qquad \varepsilon_i\neq\varepsilon_o .
\end{equation}
They also show that $A$ is integrable, so $F$ is finite.

\subsection*{Problem 3. The far field}

Find the potential on the axis for $|z|\gg R$.

\paragraph{Solution.}

\textbf{Student.} Both charge and observer sit inside the wire. Why should $\varepsilon_i$ not screen the field between them?

\textbf{Lecturer.} Let the kernel decide. Large $|z|$ probes the singular behaviour of $A$ at small $x$. There $xK_1\to1$ and $xI_1K_0\to0$, so $N\to\varepsilon_o$. Split off the leading term:
\begin{equation}
A(x)=\frac{\Delta}{\varepsilon_o}K_0(x)+B(x).
\end{equation}
The small-$x$ expansions of the Bessel functions give $B=O(x^2\ln^2x)$, $B'=O(x\ln^2x)$ and $B''=O(\ln^2x)$.

\textbf{Student.} And how do you know that $B$ cannot contribute a $1/|z|$ term of its own?

\textbf{Lecturer.} Integrate by parts twice with $s=|z|/R$. The boundary terms vanish because $B(0)=B'(0)=0$ and because $B$ and $B'$ decay exponentially at large $x$:
\begin{equation}
\int_0^\infty B\cos(sx)\,dx=-\frac{1}{s^2}\int_0^\infty B''\cos(sx)\,dx .
\end{equation}
Since $B''$ is integrable, the Riemann--Lebesgue lemma sends the last integral to zero. The contribution of $B$ thus falls faster than $1/s^2$. The $K_0$ term follows from the cosine transform of Problem 2:
\begin{equation}
\phi(0,z)\simeq\frac{e}{4\pi\varepsilon_0\varepsilon_i}\left[\frac{1}{|z|}+\frac{\varepsilon_i-\varepsilon_o}{\varepsilon_o}\,\frac{1}{\sqrt{z^2+R^2}}\right].
\end{equation}
For $|z|/R\to\infty$ the bracket tends to $\varepsilon_i/(\varepsilon_o|z|)$, and
\begin{equation}
\phi(0,z)\to\frac{e}{4\pi\varepsilon_0\varepsilon_o|z|} .
\end{equation}
The wire permittivity has cancelled from the leading term.

\subsection*{Problem 4. The ionisation energy}

A donor ion of charge $+e$ on the axis binds one electron. Find how the dielectric mismatch shifts its ionisation energy.

\paragraph{Solution.}

\textbf{Student.} The electron polarises the interface too. Does its own image not cancel half of the effect?

\textbf{Lecturer.} Count every term. Write the image potential per unit charge on the axis as
\begin{equation}
W(z)=\frac{1}{4\pi\varepsilon_0\varepsilon_iR}\,\frac{2}{\pi}\int_0^\infty A(x)\cos\frac{xz}{R}\,dx .
\end{equation}
In a linear medium the image energy of charges $q_j$ at positions $z_j$ is $\tfrac12\sum_{jk}q_jq_kW(z_j-z_k)$. For the ion at the origin and the electron at $z$ on the axis this is
\begin{equation}
U(z)=\tfrac12e^2W(0)+\tfrac12e^2W(0)-e^2W(z)=e^2\left[W(0)-W(z)\right].
\end{equation}
At $z=0$ the pair is neutral and $U=0$. At infinity $W(z)\to0$, again by the Riemann--Lebesgue lemma, and $U=e^2W(0)$. Each separated charge contributes one half, and together they give the full $e^2W(0)$.

\textbf{Student.} A bound electron is a cloud, not a point on top of the ion. Doesn't that smear out $W(0)$?

\textbf{Lecturer.} Take a compact donor, meaning a spherically symmetric cloud centred on the ion and lying inside the wire. The image potential of the ion obeys Laplace's equation throughout the wire. By the mean-value theorem its average over each sphere about the ion equals its value at the centre. The ion's image therefore contributes $-e^2W(0)$ for every such cloud.

\textbf{Student.} The electron's own image energy depends on its distance from the axis, though. The mean-value theorem doesn't cover that.

\textbf{Lecturer.} Correct, so it needs a premise. Call that energy $\Sigma(\rho)$, and let $E_0$ be the ionisation energy for $\varepsilon_o=\varepsilon_i$. First-order perturbation theory gives
\begin{equation}
E_{\rm ion}=E_0+e^2W(0)+\langle\Sigma\rangle_{\rm free}-\langle\Sigma\rangle_{\rm bound}.
\end{equation}
We take the two averages of $\Sigma$ to be equal, as they are when the electron stays close to the axis in both states. Then
\begin{equation}
E_{\rm ion}=E_0+\delta E,\qquad \delta E=\frac{e^2}{4\pi\varepsilon_0\varepsilon_iR}\,\frac{2}{\pi}\int_0^\infty A(x)\,dx=\frac{e^2F}{4\pi\varepsilon_0\varepsilon_iR}.
\end{equation}
The number $F$ depends on the ratio $\varepsilon_o/\varepsilon_i$ and not on $R$, so $\delta E$ scales as $1/R$. It raises the ionisation energy for $\varepsilon_o<\varepsilon_i$ and lowers it for $\varepsilon_o>\varepsilon_i$.

\subsection*{Problem 5. A check without Bessel functions}

Recover $\delta E$ to first order in $\Delta$ from the field energy.

\paragraph{Solution.}

\textbf{Student.} I still distrust the factor of two. Can we get it from an independent route?

\textbf{Lecturer.} By Thomson's theorem, the field energy $\tfrac12\int \mathbf D^2/(\varepsilon_0\varepsilon)\,dV$ at fixed charge is stationary against changes of $\mathbf D$ that keep its divergence. A small change $\delta\varepsilon$ of the permittivity therefore changes the energy to first order by
\begin{equation}
\delta U=-\frac{\varepsilon_0}{2}\int\delta\varepsilon\,\mathbf E^2\,dV .
\end{equation}
Start from a uniform medium $\varepsilon_i$ and change the outside to $\varepsilon_o$, so that $\delta\varepsilon=-\Delta$ for $\rho>R$. The unperturbed field is $E=e/(4\pi\varepsilon_0\varepsilon_ir^2)$, with $r^2=\rho^2+z^2$. The volume integral is
\begin{equation}
\int_{\rho>R}\frac{dV}{r^4}=\int_R^\infty2\pi\rho\,\frac{\pi}{2\rho^3}\,d\rho=\frac{\pi^2}{R}.
\end{equation}

\textbf{Student.} This is the energy of a single charge. Where does the pair come in?

\textbf{Lecturer.} The image energy of one charge is $\tfrac12e^2W(0)$. Ionisation leaves two separated charges, so $\delta E=2\,\delta U$:
\begin{equation}
\delta E=\varepsilon_0\Delta\left(\frac{e}{4\pi\varepsilon_0\varepsilon_i}\right)^2\frac{\pi^2}{R}
=\frac{e^2}{4\pi\varepsilon_0\varepsilon_iR}\,\frac{\pi}{4}\,\frac{\Delta}{\varepsilon_i}.
\end{equation}
The two bounds of Problem 2 merge into this same value when $\varepsilon_o\to\varepsilon_i$. The prefactor and the sign agree.

\subsection*{Problem 6. Silicon in two oxide coats}

Compare a silicon wire of radius 10 nm in a model of an SiO$_2$ coat and in a model of an HfO$_2$ coat.

\paragraph{Solution.}

\textbf{Student.} Which inputs are measured, and which are your choice?

\textbf{Lecturer.} For silicon we take $\varepsilon_i=$ 11.7, the compiled value at 300 K listed by the Ioffe Institute. The coats are model oxides with assumed permittivities: 4 for the SiO$_2$ model and 20 for the HfO$_2$ model. The donor has an assumed ionisation energy $E_0=$ 50 meV without mismatch, the same in both coats. The results below belong to this model.

The energy scale is
\begin{equation}
E_R=\frac{e^2}{4\pi\varepsilon_0\varepsilon_iR},
\end{equation}
which equals 12.3 meV here. Integration of $A(x)$ gives $F$, and $\delta E=E_RF$:

\begin{center}
\begin{tabular}{lcc}
\hline
 & SiO$_2$ model & HfO$_2$ model\\
\hline
$\varepsilon_o$ & 4 & 20\\
lower bound on $F$ & 0.517 & −0.557\\
$F$ & 1.32 & −0.339\\
upper bound on $F$ & 1.51 & −0.326\\
$\delta E$ (meV) & 16.3 & −4.17\\
$E_{\rm ion}$ (meV) & 66.3 & 45.8\\
\hline
\end{tabular}
\end{center}

\textbf{Student.} So a coat can make the donor easier to ionise than it would be without mismatch?

\textbf{Lecturer.} In the HfO$_2$ model, yes. There $\varepsilon_o>\varepsilon_i$, and separating the charges lowers the image energy. In the SiO$_2$ model $\varepsilon_o<\varepsilon_i$, and separation costs image energy.

\textbf{Student.} You assumed $E_0$. How much of the comparison hangs on it?

\textbf{Lecturer.} The difference between the coats does not, because $E_0$ cancels:
\begin{equation}
E_{\rm ion}^{\rm SiO_2}-E_{\rm ion}^{\rm HfO_2}=E_R\left(F^{\rm SiO_2}-F^{\rm HfO_2}\right).
\end{equation}
It amounts to 20.5 meV. In a wire of radius 5 nm, with the cloud still inside the wire, the $1/R$ law makes it 40.9 meV.

\textbf{Student.} And the claim that the far field forgets silicon?

\textbf{Lecturer.} Define an effective permittivity by $\phi(0,z)=e/(4\pi\varepsilon_0\varepsilon_{\rm eff}|z|)$. With $s=|z|/R$, the potential of Problem 1 gives
\begin{equation}
\varepsilon_{\rm eff}(s)=\varepsilon_i\left[1+\frac{2s}{\pi}\int_0^\infty A(x)\cos(sx)\,dx\right]^{-1}.
\end{equation}
For $s>0$ write the cosine as the real part of $e^{isx}$ and turn the path of integration from the positive real axis to $x=iy$ with $y>0$. The distant arc drops out, because $A=O(e^{-2\,{\rm Re}\,x})$ there. No pole is crossed: a zero of the denominator of $A$ with ${\rm Re}\,x>0$ would give a radial function $f$, regular on the axis and decaying outside, with $(\rho\varepsilon f')'=(x/R)^2\rho\varepsilon f$. Multiplication by $f^*$ and integration over $\rho$ would make $x^2$ real and negative, which contradicts ${\rm Re}\,x>0$. On the new path the functions become the Bessel functions $J_n(y)$ and $Y_n(y)$. With $J_1Y_0-J_0Y_1=2/(\pi y)$ and $t=sy$ the result is
\begin{equation}
\frac{1}{\varepsilon_{\rm eff}(s)}=\varepsilon_o\int_0^\infty\frac{e^{-t}\,dt}{P(t/s)},\qquad
P(y)=\left(\frac{\pi y}{2}\right)^2\left[\Delta^2J_0^2J_1^2+\left(\varepsilon_oJ_0Y_1-\varepsilon_iJ_1Y_0\right)^2\right].
\end{equation}
At $s=$ 40 the effective permittivity is 3.97 in the SiO$_2$ model and 20.0 in the HfO$_2$ model, against coat permittivities of 4 and 20. As $s\to0$ the bracket tends to one and $\varepsilon_{\rm eff}\to\varepsilon_i$. Close to the donor the wire screens the direct Coulomb term, and far along the axis the coat screens the whole field.